# Nonexponential recombination of a donor electron with randomly placed neutral acceptors

## 1. Form of the answer

A donor electron can recombine with any of the neutral acceptors around it. Let the acceptors have number density $N$, and let one at distance $r$ take the electron at the rate

$$W(r)=W_0e^{-2r/a}.$$

The survival probability $S(t)$, averaged over donors, can depend only on $N$, $a$, $W_0$ and $t$. These form two dimensionless groups, $Na^3$ and $W_0t$.

Statistical independence fixes the dependence on the first group. Split the acceptors at random into two independent populations of densities $N_1$ and $N_2$. The electron must survive both, so

$$S(N_1+N_2)=S(N_1)S(N_2).$$

Since $S$ is positive and cannot rise when acceptors are added, $\ln S$ is proportional to $N$. Therefore

$$S(t)=\exp[-Na^3F(W_0t)].$$

It remains to find the function $F$.

## 2. Assumptions

The rate law describes an electron with envelope $\psi\propto e^{-r/a}$ recombining with a hole on a much smaller orbit. The rate follows the electron density at the acceptor, $|\psi|^2\propto e^{-2r/a}$, and $a$ is the donor Bohr radius. If a rate is written as $e^{-r/b}$ instead, then $a=2b$.

At $t=0$ every donor considered holds an electron and every acceptor is neutral, as after a short saturating pulse once free carriers have been captured. Weak steady excitation prepares a different state, because fast pairs are then empty more often than slow ones.

Acceptor positions are independent and uniform. Donors are much rarer than acceptors, so they neither compete for acceptors nor deplete them appreciably. Impurities do not move, and carriers are not released, recaptured or passed between impurities. Recombination at different acceptors leaves different final states, so the probabilities per unit time add.

## 3. Average over surroundings

For one donor with fixed acceptor distances $r_j$, the survival probability $p$ obeys

$$\frac{dp}{dt}=-Kp,\qquad K=\sum_jW(r_j),\qquad p=e^{-Kt}=\prod_je^{-W(r_j)t}.$$

Each donor thus decays exponentially. The nonexponential law comes from the spread of $K$ between donors.

Put $M$ acceptors independently in a sphere of volume $V=M/N$ centred on the donor. The average of the product is the product of $M$ equal averages:

$$S_M=\left[\frac1V\int_Ve^{-Wt}d^3r\right]^M
=\left[1-\frac{NQ_V}{M}\right]^M,$$

$$Q_V=\int_V(1-e^{-Wt})\,d^3r.$$

As $V$ grows, $Q_V$ tends to a finite limit $Q$, because $0\le1-e^{-Wt}\le Wt$ and $W$ is integrable. Expanding the logarithm gives

$$\ln S_M=M\ln\left(1-\frac{NQ_V}{M}\right)=-NQ_V-\frac{(NQ_V)^2}{2M}+\cdots .$$

The second term vanishes as $M\to\infty$ at fixed $N$, which leaves

$$S=e^{-NQ},\qquad Q(t)=4\pi\int_0^\infty r^2\left(1-e^{-W(r)t}\right)dr.$$

Now set $x=2r/a$. Then $r^2dr=(a/2)^3x^2dx$, and the prefactor is $4\pi(a/2)^3=\pi a^3/2$. The result is

$$\boxed{S(t)=e^{-\eta g(W_0t)},\qquad \eta=\frac{\pi Na^3}{2}},$$

$$g(\tau)=\int_0^\infty x^2\left[1-\exp(-\tau e^{-x})\right]dx.$$

## 4. Short times

Expand the exponential inside $g$ and use $\int_0^\infty x^2e^{-kx}dx=2/k^3$:

$$g(\tau)=2\sum_{k=1}^{\infty}\frac{(-1)^{k+1}\tau^k}{k!\,k^3}
=2\tau-\frac{\tau^2}{8}+\frac{\tau^3}{81}-\cdots .$$

Integration term by term is allowed because the sum of absolute values converges. The first term gives the initial decay rate

$$k(0)=2\eta W_0=\pi Na^3W_0,$$

which is the mean of $K$ over all surroundings. The linear form $S\simeq1-k(0)t$ requires both $W_0t\ll1$ and $k(0)t\ll1$.

## 5. Long times

Integrate $g$ by parts, integrating $x^2$. The boundary terms vanish: at $x=0$ because of the factor $x^3$, and at infinity because the bracket falls as $\tau e^{-x}$. Since

$$\frac{d}{dx}\left[1-\exp(-\tau e^{-x})\right]=-\tau e^{-x}\exp(-\tau e^{-x}),$$

the two minus signs cancel:

$$g=\frac13\int_0^\infty x^3\,\tau e^{-x}\exp(-\tau e^{-x})\,dx.$$

With $u=\tau e^{-x}$ we have $x=\ln(\tau/u)$ and $u\,dx=-du$. The limits become $\tau$ and $0$, so

$$g=\frac13\int_0^\tau\ln^3(\tau/u)\,e^{-u}du.$$

First extend the upper limit to infinity. The integral is then the mean of $(L+Y)^3$, where $L=\ln\tau$, $Y=-\ln u$, and $u$ has probability density $e^{-u}$. The moments of $Y$ follow from

$$\langle e^{\theta Y}\rangle=\int_0^\infty u^{-\theta}e^{-u}du=\Gamma(1-\theta).$$

The product formula for the gamma function gives

$$\ln\Gamma(1-\theta)=\gamma\theta-\sum_{n=1}^{\infty}\left[\ln\left(1-\frac\theta n\right)+\frac\theta n\right]
=\gamma\theta+\frac{\zeta(2)}2\theta^2+\frac{\zeta(3)}3\theta^3+\cdots,$$

where $\gamma$ is Euler's constant. The coefficient of $\theta^j/j!$ is the $j$th cumulant. Hence $Y$ has mean $\gamma$, variance $\zeta(2)=\pi^2/6$ and third central moment $2\zeta(3)$. For a variable with mean $m$, variance $\sigma^2$ and third central moment $c$, the mean cube is $m^3+3m\sigma^2+c$. With $m=L+\gamma$,

$$g(\tau)=\frac13\left[(L+\gamma)^3+\frac{\pi^2}{2}(L+\gamma)+2\zeta(3)\right]+\rho(\tau).$$

The remainder $\rho$ corrects for the added range $u>\tau$. There $\ln^3(\tau/u)=-\ln^3(u/\tau)$, so removing that range adds a positive quantity. With $u=\tau+s$ and $\ln(1+s/\tau)<s/\tau$,

$$0<\rho=\frac13\int_\tau^\infty\ln^3(u/\tau)e^{-u}du
<\frac{e^{-\tau}}{3\tau^3}\int_0^\infty s^3e^{-s}ds=\frac{2e^{-\tau}}{\tau^3}.$$

At $\tau=5$ quadrature gives $\rho=4.7\times10^{-5}$, below the bound $1.08\times10^{-4}$.

The leading cubic term has a simple picture. By a late time $t$, most acceptors within

$$R(t)=\frac a2\left[\ln(W_0t)+\gamma\right]$$

would have taken the electron if each acted alone, and most of those farther out would not. The chance that a sphere of this radius is empty is $\exp(-4\pi NR^3/3)=\exp[-\eta(L+\gamma)^3/3]$. This gives the leading behaviour of $\ln S$, but it is not an asymptotic formula for $S$ itself. The omitted terms make the ratio of $S$ to the empty-sphere value fall slowly, as $\tau^{-\eta\pi^2/6}$ apart from a constant factor.

## 6. Decay rate and light output

Define $k(t)=-d\ln S/dt$. Differentiating under the integral gives

$$k(t)=\eta W_0\int_0^\infty x^2e^{-x}\exp(-W_0te^{-x})\,dx.$$

A further derivative brings down $-W_0e^{-x}$, so $k$ falls steadily. Donors with near acceptors disappear first, and the survivors have slower surroundings.

The substitution $u=\tau e^{-x}$ with $\tau=W_0t$ gives

$$kt=\eta\int_0^\tau\ln^2(\tau/u)e^{-u}du
=\eta\left[(L+\gamma)^2+\frac{\pi^2}{6}-\rho_1\right],$$

with $0<\rho_1<2e^{-\tau}/\tau^2$ by the same argument as before. The product $kt=-d\ln S/d\ln t$ is the local power of the decay. It increases with time, since

$$\frac{d(kt)}{d\tau}=\frac{2\eta}{\tau}\int_0^\tau\ln(\tau/u)e^{-u}du>0.$$

Two consequences follow for any $\eta>0$:

- For any $\varepsilon>0$, the logarithm of $Se^{\varepsilon t}$ has slope $\varepsilon-k\to\varepsilon$. It grows without limit, so $S$ falls more slowly than any exponential.
- For any power $p$, the logarithm of $t^pS$ has slope $p-kt\to-\infty$ with respect to $\ln t$. So $S$ falls faster than any power, and all time moments are finite.

If every recombination emits a photon, the photon rate per initial donor is $I=-dS/dt=kS$. It is not proportional to $S$, so a normalized luminescence trace must not be fitted with the formula for $S$. If the trace is recorded to sufficiently late times,

$$k(t)=\frac{I(t)}{\int_t^\infty I(t')\,dt'},$$

and the detector's efficiency cancels if it is the same for all pair energies. If the record ends at time $T$, the missing tail multiplies the inferred $k(t)$ by $[1-S(T)/S(t)]^{-1}$. At long times $d^2(kt)/d(\ln t)^2=2\eta$. The curvature therefore gives $\eta$, and the position of the curve along the time axis gives $W_0$. Both are sensitive to a missing tail. For the example in section 8, a quadratic fit in $\ln t$, with points evenly spaced in $\ln t$ between 1 and 30 µs, gives $\eta$ too large by a factor of about 3.3 if the record ends at 100 µs, but by only 2% if it ends at 1000 µs. Luminescence decay alone gives the product $Na^3$; separating $N$ from $a$ needs other information.

## 7. Evaluation and extensions

For $\tau\le1$ the terms of the series decrease in size and alternate in sign, so the truncation error is smaller than the first omitted term. For large $\tau$ the cubic suffices once $2e^{-\tau}/\tau^3$ is below the required absolute error; at $\tau=10$ this bound is $9\times10^{-8}$. Between these ranges, integrate numerically up to some $X$. The discarded tail is less than

$$\tau\int_X^\infty x^2e^{-x}dx=\tau(X^2+2X+2)e^{-X}.$$

An error $\delta g$ causes a relative error of about $\eta\,\delta g$ in $S$ when that product is small.

Three extensions need little new work:

1. **Several acceptor species.** Independent populations multiply survival probabilities, so $\ln S=-\sum_i\eta_ig(W_{0,i}t)$.
2. **An ellipsoidal donor orbit.** If $W=W_0\exp[-2(x^2/a_x^2+y^2/a_y^2+z^2/a_z^2)^{1/2}]$, rescaling each coordinate replaces $a^3$ by $a_xa_ya_z$.
3. **A position-independent loss rate $\lambda$.** Survival becomes $Se^{-\lambda t}$. If that loss is dark, the photon rate is $kSe^{-\lambda t}$, and the ratio used above to obtain $k$ no longer applies.

If acceptors are absent within a radius $r_c$, their contribution must be removed from $Q$:

$$S_c=S\exp\left[4\pi N\int_0^{r_c}r^2(1-e^{-Wt})dr\right]
\le S\exp\left(\frac{4\pi Nr_c^3}{3}\right).$$

## 8. Worked example

Take $a=10$ nm, $N=10^{16}\ \mathrm{cm^{-3}}=10^{-5}\ \mathrm{nm^{-3}}$ and $W_0=10^8\ \mathrm{s^{-1}}=100\ \mathrm{\mu s^{-1}}$. Then $Na^3=0.01$ and

$$\eta=\frac{\pi(0.01)}2=0.015708,\qquad k(0)=\pi(0.01)(100)=3.14\ \mathrm{\mu s^{-1}}.$$

At $t=1\ \mathrm{\mu s}$, $\tau=100$ and $L+\gamma=4.6052+0.5772=5.1824$. Thus

$$g=\frac{139.18+25.57+2.40}{3}=55.72,\qquad
S=e^{-0.015708\times55.72}=0.417,$$

$$kt=0.015708\,(26.86+1.64)=0.448.$$

The full curve gives:

| $t$ (µs) | $S$ | $k$ (µs⁻¹) | $kt$ |
|---:|---:|---:|---:|
| 0.01 | 0.971 | 2.80 | 0.028 |
| 0.1 | 0.809 | 1.56 | 0.156 |
| 1 | 0.417 | 0.448 | 0.448 |
| 10 | 0.091 | 0.091 | 0.906 |
| 100 | 0.0057 | 0.0153 | 1.53 |

An exponential with the same initial rate would leave 0.043 at 1 µs, about a tenth of the actual value. The empty-sphere estimate is 0.48 at 1 µs and 0.0074 at 100 µs, so it exceeds $S$ by 16% and 30% respectively.

The median time is 0.64 µs and the $1/e$ time is 1.30 µs, but the mean lifetime $\int_0^\infty S\,dt$ is 4.7 µs. The tail causes this difference. Per unit of $\ln t$, the integrand is $tS$, whose logarithmic slope is $1-kt$. Its maximum lies where $kt=1$, between 10 and 100 µs. A record that stops at a few microseconds therefore misses much of the mean lifetime.

As an independent test, 20,000 donors were each surrounded by 400 random acceptors at the stated density. At 1 µs, averaging $e^{-Kt}$ gave 0.4135. Drawing a random waiting time for every pair and keeping the earliest gave 0.4112. The latter differs from 0.4168 by 1.6 times its binomial standard error of 0.0035. The sampled mean of $1/K$ was $4.62\pm0.11$ µs, consistent with the calculated mean lifetime. Because $1/K$ has a heavy tail, this sample error is itself rough; the standard error computed from $\int_0^\infty tS\,dt$ is 0.13 µs.

## 9. Comparison with p-type GaAs

The orbit radius and densities are rough values for lightly doped p-type GaAs at 2 K; the contact rate is a round illustrative number. The material suits the model because its conduction mass is nearly isotropic and its shallow donor orbit is much wider than its acceptor orbit. A mass of 0.067 electron masses and a relative permittivity of 12.9 give a donor radius of 10.2 nm, close to the chosen 10 nm. The contact rate is the least certain input. An envelope-function estimate with a 2 nm hole orbit and the GaAs momentum matrix element gives about $6\times10^8\ \mathrm{s^{-1}}$, six times the value used here, and it depends strongly on the hole radius. This figure is averaged over hole spin states and is the prefactor that describes distant pairs; with a 2 nm hole orbit the actual rate at $r=0$ is only about 0.28 of it. The times in the example could therefore be too long by a similar factor. At fixed $N$ and $a$, changing it rescales all times as $1/W_0$ and leaves the shape unchanged. The assumed donor density, $10^{14}\ \mathrm{cm^{-3}}$, is only 1% of the acceptor density and represents low compensation. Raising it to 10% could increase $S$ at 10 µs by up to a factor $0.0906^{-0.1}=1.27$, if depletion is treated as uniform.

The following changes in $S$ are relative to the model, with its other settings held fixed:

- **Finite hole orbit.** Averaging the electron amplitude over a 2 nm exponential hole orbit raises $S$ by 6% at 1 µs and 8% at 10 µs. The distant-pair prefactor is held at $W_0$. The correction grows quickly with the hole radius, which is only roughly known: it is 15% and 22% for 3 nm, and 31% and 49% for 4 nm.
- **Pairing during growth.** Unscreened attraction between ionized donors and acceptors, frozen in at 900 K, lowers $S$ by 7% and 13% at these times. Screening by free carriers at 900 K, with a Debye length near 55 nm, would reduce these figures to about 5% and 8%.
- **Missing close pairs.** Removing acceptors within $a$ raises $S$ by 4% at both times, because those pairs would already have recombined.
- **Depletion.** At the assumed donor density, the uniform-depletion estimate raises $S$ by at most 0.9% and 2.4%.

These changes need not simply add. They show that the example's survival values up to 10 µs are uncertain at roughly the ten percent level even with its parameters fixed, provided the hole radius is near 2 nm. The uncertainty grows at later times: at 100 µs the finite hole orbit raises $S$ by 11%, and unscreened pairing lowers it by 20%.

Thermal release is estimated at $10^{-6}\ \mathrm{s^{-1}}$, using a rough capture coefficient of $10^{-6}\ \mathrm{cm^3/s}$. This is negligible beside the recombination rate of $1.5\times10^4\ \mathrm{s^{-1}}$ at 100 µs. It rises steeply with temperature because the donor binding energy, 5.6 meV, is about 32 times the thermal energy $k_BT$ at 2 K; with the same capture coefficient it matches that recombination rate at about 6 K, so the neglect holds only near liquid-helium temperature. An ion at the typical distance of 134 nm produces 62 V/cm, for which field ionization is negligible; rare close ions and applied fields need separate treatment.

The products of the cube root of density and orbit radius are 0.043 for acceptors and 0.046 for donors, well below the rough value of 0.25 at which an impurity band becomes metallic. For two donors at the typical spacing of 134 nm, whose levels differ by the Coulomb energy at that distance, the estimated mixing is $4\times10^{-8}$. This argues against coherent spreading between such donors. It does not cover close donor pairs or nearly equal levels, and it is not a phonon-assisted hopping rate. Finally, the Coulomb shift of the pair energy at $r=a$ is 0.7% of the photon energy, so neglecting the dependence of the radiative rate on photon energy matters little here.

The numerical output below gives the remaining values.

## Calculated quantities

```
donor Bohr radius a = 10.0 nm
a from mass 0.067 and permittivity 12.9: 10.19 nm
acceptor density N = 1.0e+16 cm^-3
donor density = 1.0e+14 cm^-3
contact rate W0 = 1.0e+08 s^-1
eta = 0.015708
typical acceptor distance = 28.79 nm
initial decay rate = 3.1416 us^-1
remainder of g at tau=5: 4.679e-05, bound 1.078e-04
t = 0.01 us: W0 t = 1, g = 1.8862, S = 0.97081
  decay rate k = 2.79983 us^-1, local power k t = 0.0280
  photon rate k S = 2.718e+00 us^-1 per donor
  empty sphere: radius 2.89 nm, S = 0.99899
t = 0.1 us: W0 t = 10, g = 13.4994, S = 0.80893
  decay rate k = 1.56109 us^-1, local power k t = 0.1561
  photon rate k S = 1.263e+00 us^-1 per donor
  empty sphere: radius 14.40 nm, S = 0.88245
t = 1 us: W0 t = 100, g = 55.7207, S = 0.41675
  decay rate k = 0.44771 us^-1, local power k t = 0.4477
  photon rate k S = 1.866e-01 us^-1 per donor
  empty sphere: radius 25.91 nm, S = 0.48250
t = 10 us: W0 t = 1000, g = 152.8950, S = 0.09057
  decay rate k = 0.09059 us^-1, local power k t = 0.9059
  photon rate k S = 8.204e-03 us^-1 per donor
  empty sphere: radius 37.42 nm, S = 0.11128
t = 100 us: W0 t = 10000, g = 329.4383, S = 0.00566
  decay rate k = 0.01531 us^-1, local power k t = 1.5306
  photon rate k S = 8.659e-05 us^-1 per donor
  empty sphere: radius 48.94 nm, S = 0.00738
long-time g at 1 us = 55.7207
exponential with initial rate, 1 us: 0.04321
median time = 0.6433 us
1/e time = 1.3042 us
mean lifetime = 4.721 us
sampled mean = 4.624 +- 0.114 us
sampled donors = 20000, acceptors each = 400
sampled S(0.1 us): rates 0.8073, waits 0.8077
sampled S(1 us): rates 0.4135, waits 0.4112
sampled S(10 us): rates 0.0897, waits 0.0887
finite hole orbit (2 nm): S +5.77% (1 us), +8.35% (10 us)
growth pairing, unscreened: S -6.58% (1 us), -12.68% (10 us)
no pairs closer than a: S +4.28% (1 us), +4.28% (10 us)
acceptor depletion, at most: S +0.88% (1 us), +2.43% (10 us)
pairing length at 900 K = 1.44 nm
donor binding energy = 5.58 meV
thermal ionization at 2 K = 1.0e-06 s^-1
typical ion: 134 nm away, field 62 V/cm
field ionization = 2.3e-36 s^-1
donor-donor mixing probability = 4.3e-08
N^(1/3) x radius: acceptors 0.043, donors 0.046
pair energy shift at r=a / photon energy = 0.74%
```
